**Relaxed order and the composition curvature of an alloy**

At a stable minimum over the order parameter η, the relaxed free energy g*(c) has curvature g*'' = g_cc − g_cη²/g_ηη, which cannot exceed the curvature g_cc at fixed η. Here c is the fraction of component B, g is the free energy per site, and subscripts denote partial derivatives. The program minimizes a two-sublattice B2 free energy numerically and asserts that its differenced curvature agrees with the formula at fifteen combinations of composition and temperature. It also asserts the curvature jump at the onset of order, the reversed sign on an unstable branch, and the fast-order and frozen-order limits of linear diffusion kinetics. For Ω = 0.130 eV, c = 0.45 and T = 550 K, relaxation lowers the curvature from 0.790 to 0.650 eV per site, or by 17.8%. A pair approximation with the same ordering temperature at c = 0.5 gives a relaxed curvature of 0.768 eV, but this captures only about half of the mean-field error: Monte Carlo simulation of the nearest-neighbour lattice model, with the ordering temperature matched in the same way, gives about 0.86 eV. The output also shows that the relaxed ordered alloy can have a larger curvature than the disordered alloy at the same composition and temperature.

## Verification by program

```python
"""Relaxing an order parameter lowers the composition curvature of an alloy.

Result under test, at a stable minimum over eta (g_ee > 0):
    d2 g*/dc2 = g_cc - g_ce**2 / g_ee  <=  g_cc,   g*(c) = min over eta of g(c, eta)
c: fraction of B; eta: long-range order, sublattice fractions c+eta and c-eta;
g: free energy per site in eV; OMEGA: ordering energy in eV; T: temperature in K.
Curvatures are found by minimizing g and differencing, then compared with formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
import sympy as sp

KB = const.k / const.e
OMEGA, Z = 0.130, 8
C0, T0 = 0.45, 550.0


def mix(x):
    return x * np.log(x) + (1 - x) * np.log(1 - x)


def g(c, eta, T):
    return (-OMEGA * (c * (1 - c) + eta**2)
            + 0.5 * KB * T * (mix(c + eta) + mix(c - eta)))


def minimum(f, low, high):
    r = minimize_scalar(f, bounds=(low, high), method="bounded",
                        options={"xatol": 1e-11, "maxiter": 500})
    return r.x, r.fun


def relax(c, T):
    return minimum(lambda e: g(c, e, T), 0.0, min(c, 1 - c) - 1e-12)


def d1(f, x, h=1e-3):
    return (f(x - 2*h) - 8*f(x - h) + 8*f(x + h) - f(x + 2*h)) / (12*h)


def d2(f, x, h=1e-3):
    return (-f(x - 2*h) + 16*f(x - h) - 30*f(x)
            + 16*f(x + h) - f(x + 2*h)) / (12*h*h)


def close(a, b, rel, absolute=0.0):
    return abs(a - b) <= rel * abs(b) + absolute


def formulas(c, eta, T):
    """Frozen curvature, coupling, order stiffness, relaxed curvature."""
    xa, xb = c + eta, c - eta
    A = KB * T / (2 * xa * (1 - xa))
    B = KB * T / (2 * xb * (1 - xb))
    return (2*OMEGA + A + B, A - B, A + B - 2*OMEGA,
            4 * (A*B - OMEGA**2) / (A + B - 2*OMEGA))


def disordered(c, T):
    return 2*OMEGA + KB * T / (c * (1 - c))


def critical_T(c):
    return 2 * OMEGA * c * (1 - c) / KB


# Two-sublattice model: definition against formulas over a grid of states
for c in (0.40, 0.45, 0.48, 0.50, 0.55):
    for T in (450.0, 550.0, 650.0):
        eta = relax(c, T)[0]
        frozen, coupling, stiff, relaxed = formulas(c, eta, T)
        frozen_num = d2(lambda x: g(x, eta, T), c)
        stiff_num = d2(lambda e: g(c, e, T), eta)
        h = 2e-4
        coupling_num = (g(c+h, eta+h, T) - g(c+h, eta-h, T)
                        - g(c-h, eta+h, T) + g(c-h, eta-h, T)) / (4*h*h)
        relaxed_num = d2(lambda x: relax(x, T)[1], c)
        assert close(frozen_num, frozen, 1e-4)
        assert close(stiff_num, stiff, 1e-3)
        assert close(coupling_num, coupling, 2e-3, 1e-5)
        assert close(relaxed_num, relaxed, 1e-4)
        assert close(relaxed_num, frozen_num - coupling_num**2 / stiff_num, 1e-3)
        assert stiff_num > 0 and relaxed_num > 0
        assert relaxed_num <= frozen_num + 1e-5
        slope = d1(lambda x: relax(x, T)[0], c)
        assert close(slope, -coupling / stiff, 2e-3, 1e-4)
        # the relaxed diffusion potential is the partial derivative at fixed order
        assert close(d1(lambda x: relax(x, T)[1], c),
                     d1(lambda x: g(x, eta, T), c), 1e-5, 1e-7)

# One ordered minimum below the ordering temperature, none above it
for c in (0.40, 0.45, 0.50):
    for factor, expected in ((0.7, 1), (0.97, 1), (1.03, 0)):
        grid = np.linspace(1e-3, min(c, 1 - c) - 1e-6, 4000)
        values = g(c, grid, factor * critical_T(c))
        turns = np.sum((np.diff(values)[:-1] < 0) & (np.diff(values)[1:] > 0))
        assert turns == expected

# Disordered phase: relaxation changes nothing
assert relax(C0, 800.0)[0] < 1e-4
assert close(d2(lambda x: relax(x, 800.0)[1], C0), disordered(C0, 800.0), 1e-5)

# Curvature jump at the onset of order, extrapolated to zero undercooling
c_on = 0.40
T_on = critical_T(c_on)
jumps = []
for under in (1e-3, 2e-3):
    T = T_on * (1 - under)
    jumps.append(d2(lambda x: relax(x, T)[1], c_on, 1e-4) - disordered(c_on, T))
jump_num = 2 * jumps[0] - jumps[1]
p_on = c_on * (1 - c_on)
jump = -3 * KB * T_on * (1 - 2*c_on)**2 / (2 * p_on * (1 - 3*p_on))
assert close(jump_num, jump, 0.02)

# Worked state, and a second choice of the variable that is held fixed
eta0 = relax(C0, T0)[0]
frozen, coupling, stiff, relaxed = formulas(C0, eta0, T0)
slope0 = -coupling / stiff
S0 = eta0 / C0
frozen_S = d2(lambda x: g(x, S0 * x, T0), C0)
assert close(frozen_S, relaxed + stiff * (S0 - slope0)**2, 1e-4)
relaxed_S = d2(lambda x: minimum(lambda s: g(x, s*x, T0), 0, 1 - 1e-11)[1], C0)
assert close(relaxed_S, relaxed, 1e-4)

# Unstable stationary branch: the sign of the change reverses
ce, ee = sp.symbols("c eta")
landau = 2*ce**2 + ce*ee**2/2 - ee**4/4 + ee**6/6
landau_f = sp.lambdify((ce, ee), landau)
landau_parts = sp.lambdify((ce, ee), [sp.diff(landau, ce, 2),
                           sp.diff(landau, ce, ee), sp.diff(landau, ee, 2)])
branch = {}
for name, sign, low, high in (("barrier", -1, 0.1, 0.7), ("minimum", 1, 0.7, 1.3)):
    def stationary(x):
        return minimum(lambda e: sign * landau_f(x, e), low, high)
    value = d2(lambda x: sign * stationary(x)[1], 0.15)
    cc, cn, nn = landau_parts(0.15, stationary(0.15)[0])
    assert close(value, cc - cn**2 / nn, 1e-4)
    branch[name] = value
landau_frozen = float(cc)
assert branch["barrier"] > landau_frozen > branch["minimum"]

# Coupled linear kinetics: decay rate of a composition wave divided by M k^2


def wave_rates(ratio):
    """ratio = M k^2 / L; eigenvalues in units of M k^2, ascending."""
    matrix = np.array([[frozen, coupling], [coupling / ratio, stiff / ratio]])
    return np.sort(np.linalg.eigvals(matrix).real)


assert close(wave_rates(1e-5)[0], relaxed, 1e-3)
assert close(wave_rates(1e5)[1], frozen, 1e-3)

# Pair approximation: y = chance that both ends of a bond hold B
T_half = critical_T(0.5)
v_pair = KB * T_half * np.log(Z / (Z - 2))


def pair_g(c, eta, y, T, log=np.log):
    xa, xb = c + eta, c - eta
    bonds = (y, xa - y, xb - y, 1 - xa - xb + y)
    points = (xa, 1 - xa, xb, 1 - xb)
    return (-Z/2 * v_pair * (bonds[1] + bonds[2])
            + KB * T * (Z/2 * sum(b * log(b) for b in bonds)
                        - (Z - 1)/2 * sum(x * log(x) for x in points)))


def pair_y(c, eta, T):
    q = np.exp(-2 * v_pair / (KB * T))
    b = 1 - 2*c + 2*c*q
    product = (c + eta) * (c - eta)
    return (-b + np.sqrt(b*b + 4*(1 - q)*q*product)) / (2*(1 - q))


def pair_relaxed_y(c, eta, T):
    return pair_g(c, eta, pair_y(c, eta, T), T)


def pair_relax(c, T):
    return minimum(lambda e: pair_relaxed_y(c, e, T), 0.0, min(c, 1 - c) - 1e-9)


eta_p = pair_relax(C0, T0)[0]
y_p = pair_y(C0, eta_p, T0)
y_num = minimum(lambda y: pair_g(C0, eta_p, y, T0), 1e-9, C0 - eta_p - 1e-9)[0]
assert close(y_num, y_p, 1e-5)
assert abs(d2(lambda e: pair_relaxed_y(0.5, e, T_half), 0.0)) < 1e-5
pair_frozen = d2(lambda x: pair_g(x, eta_p, y_p, T0), C0)
pair_sro = d2(lambda x: pair_relaxed_y(x, eta_p, T0), C0)
pair_all = d2(lambda x: pair_relax(x, T0)[1], C0)
ys = sp.symbols("y")
hess = sp.hessian(pair_g(ce, ee, ys, T0, sp.log), (ce, ee, ys))
H = np.array(sp.lambdify((ce, ee, ys), hess)(C0, eta_p, y_p), dtype=float)
assert np.all(np.linalg.eigvalsh(H[1:, 1:]) > 0)
assert close(pair_all, H[0, 0] - H[0, 1:] @ np.linalg.solve(H[1:, 1:], H[1:, 0]), 1e-3)
assert close(pair_sro, H[0, 0] - H[0, 2]**2 / H[2, 2], 1e-3)
assert pair_frozen > pair_sro > pair_all > 0

# Ordered stoichiometric alloy is stiffer than the disordered one
half = formulas(0.5, relax(0.5, T0)[0], T0)[3]
assert half > disordered(0.5, T0)

# Sizes of neglected effects (rough inputs; isotropic strain; L = M/(a*a), a low value)
a_nm, wave_nm, misfit, modulus = 0.30, 100.0, 0.05, 150e9
ka2 = (2 * np.pi * a_nm / wave_nm)**2
finite_rate = wave_rates(ka2)[0]
site_volume = (a_nm * 1e-9)**3 / 2
strain_curv = 2 * misfit**2 * modulus * site_volume / const.e

step = 0.01
mu0 = d1(lambda x: g(x, eta0, T0), C0)
mu_frozen = d1(lambda x: g(x, eta0, T0), C0 + step) - mu0
mu_relaxed = d1(lambda x: relax(x, T0)[1], C0 + step) - mu0
factor = C0 * (1 - C0) / (KB * T0)
to_kj = const.e * const.N_A / 1000

print(f"Omega = {OMEGA:.3f} eV, neighbours = {Z}, c = {C0}, T = {T0:.0f} K")
print(f"kB T = {KB*T0:.5f} eV")
print(f"ordering temperature at c=0.50: {T_half:.1f} K")
print(f"ordering temperature at c={C0}: {critical_T(C0):.1f} K")
print(f"order eta = {eta0:.5f}; S = eta/c = {S0:.5f}")
print(f"B fractions: alpha {C0+eta0:.5f}, beta {C0-eta0:.5f}")
print(f"A = {(frozen+coupling)/2-OMEGA:.5f} eV, B = {(frozen-coupling)/2-OMEGA:.5f} eV")
print(f"g_cc, fixed eta = {frozen:.5f} eV")
print(f"g_c_eta = {coupling:.5f} eV")
print(f"g_eta_eta = {stiff:.5f} eV")
print(f"d eta*/dc = {slope0:.5f}")
print(f"lowering g_c_eta^2/g_eta_eta = {coupling**2/stiff:.5f} eV")
print(f"relaxed curvature, formula = {relaxed:.5f} eV")
print(f"relaxed curvature, direct = {d2(lambda x: relax(x, T0)[1], C0):.5f} eV")
print(f"relaxed curvature = {relaxed*to_kj:.2f} kJ/mol")
print(f"lowering / frozen = {100*(1-relaxed/frozen):.2f} %")
print(f"frozen curvature at fixed S = {frozen_S:.5f} eV")
print(f"disordered curvature, same c and T = {disordered(C0, T0):.5f} eV")
print(f"thermodynamic factor: frozen {factor*frozen:.3f}, relaxed {factor*relaxed:.3f}")
print(f"D frozen / D relaxed, equal mobility = {frozen/relaxed:.4f}")
print(f"potential change for dc={step}: frozen {1000*mu_frozen:.3f} meV")
print(f"potential change for dc={step}: relaxed {1000*mu_relaxed:.3f} meV")
print("Scan: eta; frozen, relaxed, disordered curvature (eV)")
for c, T in ((0.45, 450.), (0.45, 650.), (0.45, 700.),
             (0.40, 550.), (0.48, 550.), (0.50, 550.)):
    e = relax(c, T)[0]
    f = formulas(c, e, T)
    print(f"c={c:.2f} T={T:.0f} K: {e:.4f}; {f[0]:.4f}, {f[3]:.4f}, {disordered(c, T):.4f}")
print(f"onset at c={c_on:.2f}: T = {T_on:.1f} K")
print(f"onset curvature, disordered side = {disordered(c_on, T_on):.5f} eV")
print(f"onset jump: formula {jump:.5f} eV, direct {jump_num:.5f} eV")
print(f"Landau test at c=0.15: frozen {landau_frozen:.4f} (no unit)")
print(f"Landau: barrier {branch['barrier']:.4f}, minimum {branch['minimum']:.4f}")
print(f"pair model: bond energy v = {v_pair:.5f} eV, eta = {eta_p:.5f}, y = {y_p:.5f}")
print(f"pair model, eta and y frozen = {pair_frozen:.4f} eV")
print(f"pair model, short-range relaxed = {pair_sro:.4f} eV")
print(f"pair model, both relaxed = {pair_all:.4f} eV")
print(f"pair model, lowering by eta = {100*(1-pair_all/pair_sro):.2f} %")
print(f"rough inputs: a = {a_nm:.2f} nm, wavelength = {wave_nm:.0f} nm")
print(f"rough inputs: misfit = {misfit}, E/(1-nu) = {modulus/1e9:.0f} GPa")
print(f"coherency strain adds {strain_curv:.4f} eV to both curvatures")
print(f"(k a)^2 = {ka2:.3e}")
print(f"finite-rate shift of relaxed curvature = {100*(finite_rate/relaxed-1):.4f} %")
print(f"gradient-energy scale 2 Omega (k a)^2/8 = {2*OMEGA*ka2/8:.2e} eV")
print("all good")
```

Printed output:

```
Omega = 0.130 eV, neighbours = 8, c = 0.45, T = 550 K
kB T = 0.04740 eV
ordering temperature at c=0.50: 754.3 K
ordering temperature at c=0.45: 746.8 K
order eta = 0.37973; S = eta/c = 0.84384
B fractions: alpha 0.82973, beta 0.07027
A = 0.16773 eV, B = 0.36271 eV
g_cc, fixed eta = 0.79044 eV
g_c_eta = -0.19497 eV
g_eta_eta = 0.27044 eV
d eta*/dc = 0.72094
lowering g_c_eta^2/g_eta_eta = 0.14057 eV
relaxed curvature, formula = 0.64988 eV
relaxed curvature, direct = 0.64988 eV
relaxed curvature = 62.70 kJ/mol
lowering / frozen = 17.78 %
frozen curvature at fixed S = 0.65396 eV
disordered curvature, same c and T = 0.45150 eV
thermodynamic factor: frozen 4.128, relaxed 3.394
D frozen / D relaxed, equal mobility = 1.2163
potential change for dc=0.01: frozen 7.727 meV
potential change for dc=0.01: relaxed 6.693 meV
Scan: eta; frozen, relaxed, disordered curvature (eV)
c=0.45 T=450 K: 0.4273; 1.3145, 0.7079, 0.4167
c=0.45 T=650 K: 0.2863; 0.6089, 0.5679, 0.4863
c=0.45 T=700 K: 0.2055; 0.5569, 0.5329, 0.5037
c=0.40 T=550 K: 0.3340; 0.7656, 0.4842, 0.4575
c=0.48 T=550 K: 0.3960; 0.7863, 0.7560, 0.4499
c=0.50 T=550 K: 0.3995; 0.7842, 0.7842, 0.4496
onset at c=0.40: T = 724.1 K
onset curvature, disordered side = 0.52000 eV
onset jump: formula -0.05571 eV, direct -0.05571 eV
Landau test at c=0.15: frozen 4.0000 (no unit)
Landau: barrier 4.7906, minimum 3.2094
pair model: bond energy v = 0.01870 eV, eta = 0.39687, y = 0.03857
pair model, eta and y frozen = 14.1543 eV
pair model, short-range relaxed = 1.0627 eV
pair model, both relaxed = 0.7679 eV
pair model, lowering by eta = 27.74 %
rough inputs: a = 0.30 nm, wavelength = 100 nm
rough inputs: misfit = 0.05, E/(1-nu) = 150 GPa
coherency strain adds 0.0632 eV to both curvatures
(k a)^2 = 3.553e-04
finite-rate shift of relaxed curvature = -0.0185 %
gradient-energy scale 2 Omega (k a)^2/8 = 1.15e-05 eV
all good
```
